# Why polar surroundings raise nitroxide A_zz and lower g_xx: test program

```python
"""
Result under test: in a nitroxide, polar surroundings raise the nitrogen
hyperfine coupling A_zz and lower g_xx together.
Axes: x along N-O, z along the pi orbitals, y along the oxygen lone pair n.
Five electrons in (N p_z, O p_z, O n) leave one hole. Symbols:
  D      energy of the O-centred minus the N-centred pi structure
  t      coupling of these two structures
  kappa  energy of the n-hole structure minus the O-centred pi structure
  v      lowering of an electron on O relative to N by the surroundings
  R = sqrt(D^2/4+t^2),  rho_N = (1+D/(2R))/2,  rho_O = 1-rho_N
  gap = kappa+D/2+R,    g_xx = g_e + 2 zeta rho_O/gap,  A_zz = C rho_N
Each v replaces D by D+v. In a dielectric v = f K rho_N, where
f = 2(eps-1)/(2 eps+1) and K = (Coulomb constant) d^2/a^3.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

g_e = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]


# ---------- derived formulas ----------
def pi_model(D, t, kappa):
    R = np.sqrt(D * D / 4 + t * t)
    rho_N = 0.5 * (1 + D / (2 * R))
    return rho_N, kappa + D / 2 + R, R


def g_shift(D, t, kappa, zeta):
    rho_N, gap, _ = pi_model(D, t, kappa)
    return 2 * zeta * (1 - rho_N) / gap


def slope_per_rho(D, t, kappa, zeta):
    rho_N, gap, R = pi_model(D, t, kappa)
    rho_O = 1 - rho_N
    return -g_shift(D, t, kappa, zeta) * (1 / rho_O + R / (rho_O * gap))


def reaction_factor(eps):
    return 2 * (eps - 1) / (2 * eps + 1)


# ---------- independent many-electron model in Fock space ----------
# Modes: 2*orbital + spin; orbitals 0 = N p_z, 1 = O p_z, 2 = O n;
# spin 0 / 1 = +1/2 / -1/2 along x.
def annihilator(mode):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    out = np.eye(1)
    for k in range(6):
        factor = (np.diag([1.0, -1.0]) if k < mode
                  else lower if k == mode else np.eye(2))
        out = np.kron(out, factor)
    return out


c = [annihilator(m) for m in range(6)]
total_number = sum(op.T @ op for op in c)
keep = np.where(np.isclose(np.diag(total_number), 5))[0]


def sector(operator):
    return operator[np.ix_(keep, keep)]


def hop(p, q):
    return sector(c[p].T @ c[q])


n_mode = [hop(m, m) for m in range(6)]
n_orb = [n_mode[2 * k] + n_mode[2 * k + 1] for k in range(3)]
spin_orb = [(n_mode[2 * k] - n_mode[2 * k + 1]) / 2 for k in range(3)]
spin_x = sum(spin_orb)
hopping = sum(hop(s, 2 + s) + hop(2 + s, s) for s in range(2))
# l_x|p_y> = i|p_z>, l_x|p_z> = -i|p_y>
l_spin = [1j * hop(2 + s, 4 + s) - 1j * hop(4 + s, 2 + s)
          for s in range(2)]
l_x = l_spin[0] + l_spin[1]
spin_orbit = (l_spin[0] - l_spin[1]) / 2
U_N, U_O, U_inter, J_exch, V_NO = 12.0, 14.0, 12.0, 1.0, 8.0
repulsion = (U_N * n_mode[0] @ n_mode[1]
             + U_O * (n_mode[2] @ n_mode[3] + n_mode[4] @ n_mode[5])
             + U_inter * n_orb[1] @ n_orb[2]
             - J_exch * (n_mode[2] @ n_mode[4] + n_mode[3] @ n_mode[5])
             + V_NO * n_orb[0] @ (n_orb[1] + n_orb[2]))


def hamiltonian(D, t, kappa, v=0.0, zeta=0.0, field=0.0):
    # orbital energies chosen so that D includes the repulsion
    e_N = D - (U_N - U_O - 2 * U_inter + J_exch + 2 * V_NO)
    return (e_N * n_orb[0] - v * n_orb[1] - (kappa + v) * n_orb[2]
            - t * hopping + repulsion + zeta * spin_orbit
            + field * (l_x + g_e * spin_x))


def mean(operator, state):
    return np.vdot(state, operator @ state).real


def fock_rho_N(D, t, kappa, v=0.0):
    # a field on the spin alone splits the doublet and leaves the
    # orbitals untouched, because it commutes with the Hamiltonian
    split = hamiltonian(D, t, kappa, v) + 1e-3 * spin_x
    _, vec = np.linalg.eigh(split)
    return mean(spin_orb[0], vec[:, 0]) / mean(spin_x, vec[:, 0])


def fock_gap(D, t, kappa, v=0.0):
    energy, vec = np.linalg.eigh(hamiltonian(D, t, kappa, v))
    n_hole = [k for k in range(6) if mean(n_orb[2], vec[:, k]) < 1.5]
    return energy[n_hole[0]] - energy[0]


def fock_g(D, t, kappa, v, zeta):
    field = 1e-3
    energy = np.linalg.eigvalsh(hamiltonian(D, t, kappa, v, zeta, field))
    return (energy[1] - energy[0]) / field


zeta_test = 0.005
for D in (-3.0, 0.0, 2.0):
    for t in (1.0, 2.5):
        for kappa in (0.3, 1.2):
            rho_N, gap, R = pi_model(D, t, kappa)
            rho_O = 1 - rho_N
            assert abs(fock_rho_N(D, t, kappa) - rho_N) < 1e-8
            assert abs(fock_gap(D, t, kappa) - gap) < 1e-8
            curve = kappa + t * np.sqrt(rho_N / rho_O)
            assert abs(fock_gap(D, t, kappa) - curve) < 1e-8
            shift = fock_g(D, t, kappa, 0.0, zeta_test) - g_e
            formula = g_shift(D, t, kappa, zeta_test)
            assert abs(shift / formula - 1) < 1e-3
            # response to the potential on oxygen
            dv = 1e-3
            d_gap = (fock_gap(D, t, kappa, dv)
                     - fock_gap(D, t, kappa, -dv)) / (2 * dv)
            d_rho = (fock_rho_N(D, t, kappa, dv)
                     - fock_rho_N(D, t, kappa, -dv)) / (2 * dv)
            assert abs(d_gap - rho_N) < 1e-5
            assert abs(d_rho - rho_N * rho_O / R) < 1e-5
            # slope of g_xx against nitrogen spin density
            dv = 1e-2
            dg = (fock_g(D, t, kappa, dv, zeta_test)
                  - fock_g(D, t, kappa, -dv, zeta_test))
            drho = (fock_rho_N(D, t, kappa, dv)
                    - fock_rho_N(D, t, kappa, -dv))
            assert drho > 0 and dg < 0
            slope = slope_per_rho(D, t, kappa, zeta_test)
            assert abs(dg / drho / slope - 1) < 5e-3


# ---------- reaction field of a dipole in a spherical cavity ----------
def numerical_reaction_factor(eps):
    # l = 1 reaction potential on a logarithmic grid; unit dipole, radius 1
    h = 0.005
    u = np.arange(-1600, 1601) * h
    r = np.exp(u)
    middle = (u[1:] + u[:-1]) / 2
    eps_face = np.where(middle > 0, eps, 1.0)
    w = np.exp(middle) * eps_face / h
    eps_node = (eps_face[1:] + eps_face[:-1]) / 2
    size = len(u) - 2
    band = np.zeros((3, size))
    band[0, 1:] = w[1:-1]
    band[1] = -w[1:] - w[:-1] - 2 * r[1:-1] * eps_node * h
    band[2, :-1] = w[1:-1]
    source = np.zeros(size)
    centre = size // 2
    source[centre] = 2 * (eps - 1)
    return -solve_banded((1, 1), band, source)[centre]


for eps in (2.0, 5.0, 80.0):
    assert abs(numerical_reaction_factor(eps)
               / reaction_factor(eps) - 1) < 1e-3

# ---------- angular factor of the dipolar coupling ----------
angular = quad(lambda x: 1.5 * x * x * (3 * x * x - 1), -1, 1)[0]
assert abs(angular - 4 / 5) < 1e-10

# ---------- worked example: round model parameters ----------
t, D0, kappa, zeta = 2.0, -0.4, 0.9, 0.019
d_NO, cavity = 1.3, 3.5
g_nuc, inv_r3, Q_iso = 0.404, 21.0, 0.35   # -, angstrom^-3, micro-eV
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
K = coulomb * d_NO**2 / cavity**3
dip = (const.mu_0 / (4 * np.pi) * g_e * mu_B * g_nuc * mu_N
       * 1e30 / const.e * 1e6)             # micro-eV angstrom^3
P = dip * inv_r3
C = Q_iso + 0.8 * P
to_MHz = const.e / const.h * 1e-12         # per micro-eV
assert K < 4 * t


def solve_environment(eps):
    f = reaction_factor(eps)
    rho = brentq(lambda x: pi_model(D0 + f * K * x, t, kappa)[0] - x,
                 0, 1, xtol=1e-13)
    v = f * K * rho
    gap = pi_model(D0 + v, t, kappa)[1]
    g = g_e + g_shift(D0 + v, t, kappa, zeta)
    return dict(eps=eps, f=f, v=v, rho=rho, gap=gap, A=C * rho, g=g)


def self_consistent_fock(eps):
    # mean-field surroundings respond to spin-orbit mixing as well
    f, v = reaction_factor(eps), 0.0
    for _ in range(80):
        _, vec = np.linalg.eigh(
            hamiltonian(D0, t, kappa, v, zeta, 1e-7))
        state = vec[:, 0]
        polar_weight = mean(n_orb[1] + n_orb[2], state) - 3
        v = f * K * polar_weight
    return polar_weight, -2 * mean(l_x + g_e * spin_x, state)


rows = [solve_environment(eps) for eps in (1.0, 2.0, 5.0, 20.0, 80.0)]
for row in rows:
    weight, g_direct = self_consistent_fock(row["eps"])
    assert abs(weight - row["rho"]) < 1e-4
    assert abs((g_direct - g_e) / (row["g"] - g_e) - 1) < 1e-3
for first, second in zip(rows, rows[1:]):
    assert second["A"] > first["A"] and second["g"] < first["g"]

low, high = rows[0], rows[-1]
relaxed_gap = high["gap"] - 0.5 * high["f"] * K * high["rho"]**2
g_relaxed = g_e + 2 * zeta * (1 - high["rho"]) / relaxed_gap
g_direct = self_consistent_fock(80.0)[1]
# the solvent-relaxed gap must fail where the frozen gap succeeds
assert abs((g_relaxed - g_e) / (g_direct - g_e) - 1) > 0.01

log_total = np.log((high["g"] - g_e) / (low["g"] - g_e))
log_spin = np.log((1 - high["rho"]) / (1 - low["rho"]))
log_gap = -np.log(high["gap"] / low["gap"])
assert abs(log_total - log_spin - log_gap) < 1e-10
local_slope = slope_per_rho(D0 + high["v"], t, kappa, zeta) / C
chord = (high["g"] - low["g"]) / (high["A"] - low["A"])

eta = 0.1
g_bonded = g_e + g_shift(D0 + high["v"], t, kappa + eta, zeta)
assert abs(fock_rho_N(D0, t, kappa + eta, high["v"])
           - high["rho"]) < 1e-8
bonded_fock = fock_g(D0, t, kappa + eta, high["v"], zeta)
assert abs((bonded_fock - g_e) / (g_bonded - g_e) - 1) < 1e-3
assert bonded_fock < fock_g(D0, t, kappa, high["v"], zeta)

print(f"t = {t:.1f} eV, D without surroundings = {D0:.1f} eV")
print(f"kappa = {kappa:.1f} eV, zeta = {zeta:.3f} eV")
print(f"N-O distance = {d_NO:.1f} A, cavity radius = {cavity:.1f} A")
print(f"Coulomb constant = {coulomb:.4f} eV A")
print(f"K = {K:.4f} eV, uniqueness bound 4t = {4*t:.1f} eV")
print(f"free-electron g = {g_e:.6f}")
print(f"nuclear g = {g_nuc:.3f}, <r^-3> = {inv_r3:.1f} A^-3")
print(f"dipolar constant = {dip:.5f} micro-eV A^3")
print(f"angular factor = {angular:.4f}")
print(f"P = {P:.4f} micro-eV, Q = {Q_iso:.2f} micro-eV")
print(f"C = {C:.4f} micro-eV")
print("eps | f | v (eV) | rho_N | gap (eV)")
for q in rows:
    print(f"{q['eps']:.0f} | {q['f']:.4f} | {q['v']:.4f} | "
          f"{q['rho']:.4f} | {q['gap']:.4f}")
print("eps | A_zz (micro-eV) | A_zz (MHz) | g_xx")
for q in rows:
    print(f"{q['eps']:.0f} | {q['A']:.4f} | {q['A']*to_MHz:.2f} | "
          f"{q['g']:.6f}")
print(f"A_zz change, eps 1 to 80 = {high['A']-low['A']:.4f} micro-eV")
print(f"g_xx change, eps 1 to 80 = {high['g']-low['g']:.6f}")
print(f"log change of g shift = {log_total:.4f}")
print(f"  part from oxygen spin density = {log_spin:.4f}")
print(f"  part from wider gap = {log_gap:.4f}")
print(f"  share of spin density = {100*log_spin/log_total:.1f} %")
print(f"dg/dA at eps 80 = {local_slope:.5f} per micro-eV")
print(f"mean slope, eps 1 to 80 = {chord:.5f} per micro-eV")
print(f"frozen gap at eps 80 = {high['gap']:.4f} eV")
print(f"solvent-relaxed gap at eps 80 = {relaxed_gap:.4f} eV")
print(f"g_xx at eps 80, direct diagonalization = {g_direct:.6f}")
print(f"g_xx if relaxed gap were used = {g_relaxed:.6f}")
print(f"extra lone-pair lowering eta = {eta:.1f} eV")
print(f"g_xx at eps 80 with eta = {g_bonded:.6f}")
print(f"change by eta at fixed A_zz = {g_bonded-high['g']:.6f}")
omitted = dip * (1 - high["rho"]) / d_NO**3
print(f"omitted O-spin dipole term, eps 80 = {-omitted:.4f} micro-eV")
print("checks complete")
```

It prints:

```
t = 2.0 eV, D without surroundings = -0.4 eV
kappa = 0.9 eV, zeta = 0.019 eV
N-O distance = 1.3 A, cavity radius = 3.5 A
Coulomb constant = 14.3996 eV A
K = 0.5676 eV, uniqueness bound 4t = 8.0 eV
free-electron g = 2.002319
nuclear g = 0.404, <r^-3> = 21.0 A^-3
dipolar constant = 0.02365 micro-eV A^3
angular factor = 0.8000
P = 0.4966 micro-eV, Q = 0.35 micro-eV
C = 0.7473 micro-eV
eps | f | v (eV) | rho_N | gap (eV)
1 | 0.0000 | 0.0000 | 0.4502 | 2.7100
2 | 0.4000 | 0.1052 | 0.4632 | 2.7580
5 | 0.7273 | 0.1959 | 0.4745 | 2.8005
20 | 0.9268 | 0.2534 | 0.4817 | 2.8280
80 | 0.9814 | 0.2694 | 0.4837 | 2.8358
eps | A_zz (micro-eV) | A_zz (MHz) | g_xx
1 | 0.3365 | 81.36 | 2.010028
2 | 0.3462 | 83.71 | 2.009715
5 | 0.3546 | 85.75 | 2.009449
20 | 0.3600 | 87.04 | 2.009284
80 | 0.3615 | 87.40 | 2.009238
A_zz change, eps 1 to 80 = 0.0250 micro-eV
g_xx change, eps 1 to 80 = -0.000790
log change of g shift = -0.1081
  part from oxygen spin density = -0.0628
  part from wider gap = -0.0454
  share of spin density = 58.0 %
dg/dA at eps 80 = -0.03058 per micro-eV
mean slope, eps 1 to 80 = -0.03162 per micro-eV
frozen gap at eps 80 = 2.8358 eV
solvent-relaxed gap at eps 80 = 2.7706 eV
g_xx at eps 80, direct diagonalization = 2.009238
g_xx if relaxed gap were used = 2.009401
extra lone-pair lowering eta = 0.1 eV
g_xx at eps 80 with eta = 2.009002
change by eta at fixed A_zz = -0.000236
omitted O-spin dipole term, eps 80 = -0.0056 micro-eV
checks complete
```
